**Angular spread of an accelerated ion beam at restored width**

For linear, uncoupled, conservative transverse forces, ε√T is conserved, where ε is the rms emittance in position and angle and T is the kinetic energy. At equal rms width, the angular spread at a given position therefore scales as 1/√T; at a waist the total rms angle does the same. The program tracks boron ions through a smooth accelerating column and asserts that the determinant of the position–angle map agrees with √(T1/T2). It also asserts the square-root law for a narrow beam at three final energies, after two ideal lenses have restored the width. In the worked example, acceleration from 40 to 200 keV reduces the angle from 5.00 to 2.24 mrad at a width of 5.00 mm. At the column exit itself the angle is 9.97 mrad, because the beam has been focused to a width of 1.125 mm. The output also gives the emittance excess of the full beam without space charge, and sizes the effects of space charge, source energy spread, charge exchange and relativity; the largest emittance excess is 13%, for 2.0 mA without neutralising electrons.

## Numerical check

```python
# Result under test: for linear, uncoupled, conservative transverse forces,
# emittance * sqrt(T) is conserved, so at equal rms width the angular spread
# at a given x (and the total rms angle at a waist) scales as 1/sqrt(T).
# T: kinetic energy; theta = p_x/p_z; emittance = sqrt(<xx><tt> - <xt>^2).
# Ions are tracked along z through an axisymmetric accelerating column with
# axial energy T(z) = T1 + (T2-T1)*(1+tanh(z/w))/2 and its off-axis field.
import math
import numpy as np
from numpy.polynomial import Polynomial
from scipy import constants as const
from scipy.stats import norm, qmc

QE = const.e
MASS_U = 11.009
MASS = MASS_U * const.atomic_mass
W = 0.050                 # column length parameter, m
Z_END = 0.300             # tracking runs from -Z_END to +Z_END, m
T1, T2 = 40e3, 200e3      # eV
WIDTH, ANGLE = 5e-3, 5e-3  # rms m, rms rad at the entrance waist
K_MAX = 6

# derivatives of tanh(u) as polynomials in t = tanh(u)
tanh_derivs = [Polynomial([0.0, 1.0])]
for _ in range(2 * K_MAX):
    tanh_derivs.append(tanh_derivs[-1].deriv() * Polynomial([1.0, 0.0, -1.0]))


def local_energy(r2, z, ta, tb):
    """Kinetic energy (J) at radius^2 r2, and radial force divided by r."""
    t = math.tanh(z / W)
    energy = (ta + (tb - ta) * (1 + t) / 2) * QE + 0.0 * r2
    force_over_r = 0.0 * r2
    power = np.ones_like(r2)          # r^(2k-2)
    for k in range(1, K_MAX + 1):
        d = (tb - ta) / 2 * QE * tanh_derivs[2 * k](t) / W ** (2 * k)
        c = (-1) ** k * d / (math.factorial(k) ** 2 * 4 ** k)
        force_over_r = force_over_r + 2 * k * c * power
        power = power * r2
        energy = energy + c * power
    return energy, force_over_r


def track(beam, ta, tb, current=0.0, offset=0.0, steps=240):
    """beam rows: x, y, theta_x, theta_y. offset: energy error per ion, eV."""
    x, y, ax, ay = beam
    n = x.size
    e0, _ = local_energy(x**2 + y**2, -Z_END, ta, tb)
    pz = np.sqrt(2 * MASS * (e0 + offset * QE) / (1 + ax**2 + ay**2))
    state = np.array([x, y, ax * pz, ay * pz])

    def long_momentum(s, energy):
        return np.sqrt(2 * MASS * (energy + offset * QE) - s[2]**2 - s[3]**2)

    def slope(s, z):
        r2 = s[0]**2 + s[1]**2
        energy, force = local_energy(r2, z, ta, tb)
        p = long_momentum(s, energy)
        if current > 0:
            # Gauss's law for a long round beam: charge inside each radius
            inside = np.empty(n)
            inside[np.argsort(r2)] = (np.arange(n) + 0.5) / n
            line_charge = current * inside * MASS / p
            force = force + QE * line_charge / (2 * np.pi * const.epsilon_0 * r2)
        return np.array([s[2] / p, s[3] / p,
                         force * s[0] * MASS / p, force * s[1] * MASS / p])

    h = 2 * Z_END / steps
    for i in range(steps):
        z = -Z_END + i * h
        k1 = slope(state, z)
        k2 = slope(state + h / 2 * k1, z + h / 2)
        k3 = slope(state + h / 2 * k2, z + h / 2)
        k4 = slope(state + h * k3, z + h)
        state = state + h / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    energy, _ = local_energy(state[0]**2 + state[1]**2, Z_END, ta, tb)
    p = long_momentum(state, energy)
    return np.array([state[0], state[1], state[2] / p, state[3] / p])


def moments(x, a):
    """rms width, rms angle, covariance, rms emittance"""
    c = np.cov(x, a, bias=True)
    return (math.sqrt(c[0, 0]), math.sqrt(c[1, 1]), c[0, 1],
            math.sqrt(np.linalg.det(c / 1e-6)) * 1e-6)


def restore_width(x, a, target, length=0.2):
    """Ideal thin lens, drift, thin lens: waist of the target width."""
    sx, _, cov, emit = moments(x, a)
    room = target**2 - (emit * length / sx)**2
    assert room > 0, "target width out of reach of this lens pair"
    wanted = (math.sqrt(room) / sx - 1) / length
    a = a + (wanted - cov / sx**2) * x
    x = x + length * a
    sx, _, cov, _ = moments(x, a)
    return x, a - cov / sx**2 * x


# Gaussian sample with exact unit covariance
g = norm.ppf(qmc.Sobol(5, scramble=True, seed=7).random_base2(12))
g = g - g.mean(axis=0)
g = np.linalg.solve(np.linalg.cholesky(np.cov(g.T, bias=True)), g.T)
full = np.array([WIDTH * g[0], WIDTH * g[1], ANGLE * g[2], ANGLE * g[3]])
SCALE = 0.1
small = SCALE * full

# Off-axis energy against the integral solution of Laplace's equation
r_test, z_test = 0.020, 0.015
phase = (np.arange(64) + 0.5) * np.pi / 64
u = (z_test + 1j * r_test * np.cos(phase)) / W
integral = np.mean(T1 + (T2 - T1) * (1 + np.tanh(u)) / 2).real
series = local_energy(np.array([r_test**2]), z_test, T1, T2)[0][0] / QE
assert abs(series / integral - 1) < 1e-6
# radial force against a finite difference of the integral solution


def integral_energy(r):
    v = (z_test + 1j * r * np.cos(phase)) / W
    return np.mean(T1 + (T2 - T1) * (1 + np.tanh(v)) / 2).real


dr = 1e-5
fd = (integral_energy(r_test + dr) - integral_energy(r_test - dr)) / (2 * dr)
fr = local_energy(np.array([r_test**2]), z_test, T1, T2)[1][0] * r_test / QE
assert abs(fr / fd - 1) < 1e-5

# Determinant of the (x, theta) map from two near-axis rays
d = 1e-6
rays = track(np.array([[d, 0.0], [0.0, 0.0], [0.0, d], [0.0, 0.0]]), T1, T2)
det_angle = (rays[0, 0] * rays[2, 1] - rays[0, 1] * rays[2, 0]) / d**2
law = math.sqrt(T1 / T2)
assert abs(det_angle / law - 1) < 2e-4   # field tails at the end planes
det_momentum = det_angle * math.sqrt(T2 / T1)

print(f"Ion mass: {MASS_U:.3f} u")
print(f"Energy before and after: {T1/1e3:.0f} keV, {T2/1e3:.0f} keV")
print(f"Entrance rms width: {WIDTH*1e3:.2f} mm")
print(f"Entrance rms angle: {ANGLE*1e3:.2f} mrad")
print(f"Column length parameter w: {W*1e3:.0f} mm")
print(f"Tracked length: {2*Z_END*1e3:.0f} mm")
print(f"Determinant in (x, theta), tracked: {det_angle:.5f}")
print(f"Determinant in (x, p_x), tracked: {det_momentum:.5f}")
print(f"sqrt(T1/T2): {law:.5f}")

# Narrow beam: final angle at restored width for several final energies
print(f"Narrow test beam: {SCALE*WIDTH*1e3:.2f} mm, {SCALE*ANGLE*1e3:.2f} mrad")
for tb in (80e3, T2, 400e3):
    out = track(small, T1, tb)
    x, a = restore_width(out[0], out[2], SCALE * WIDTH)
    sx, sa, _, _ = moments(x, a)
    ratio = sa / (SCALE * ANGLE)
    assert abs(sx / (SCALE * WIDTH) - 1) < 1e-9
    assert abs(ratio / math.sqrt(T1 / tb) - 1) < 1e-3
    print(f"  to {tb/1e3:.0f} keV: angle ratio tracked {ratio:.5f},"
          f" law {math.sqrt(T1/tb):.5f}")
    if tb == T2:
        exit_small = out

# Spread in a thin slice of x equals emittance / width
sx, sa, cov, emit = moments(exit_small[0], exit_small[2])
in_slice = np.abs(exit_small[0]) < 0.15 * sx
slice_spread = exit_small[2][in_slice].std()
assert abs(slice_spread / (emit / sx) - 1) < 0.10   # few hundred ions
small_growth = emit / (SCALE**2 * WIDTH * ANGLE) / law - 1
print(f"Narrow beam at exit, angle spread in thin slice: {slice_spread*1e3:.3f} mrad")
print(f"Narrow beam at exit, emittance/width: {emit/sx*1e3:.3f} mrad")

# Worked example from the law
emit1 = WIDTH * ANGLE
emit2 = emit1 * law
angle2 = emit2 / WIDTH
print(f"Emittance before: {emit1*1e6:.2f} mm mrad")
print(f"Emittance after, law: {emit2*1e6:.2f} mm mrad")
print(f"Final rms angle at restored width, law: {angle2*1e3:.3f} mrad")
print(f"Same angles in degrees, before and after: {math.degrees(ANGLE):.3f},"
      f" {math.degrees(angle2):.3f} deg")
print(f"Transverse energy T*angle^2, before and after: {T1*ANGLE**2:.3f},"
      f" {T2*angle2**2:.3f} eV")

# Full-size beam through the column, with its aberrations
out = track(full, T1, T2)
sx, sa, cov, emit = moments(out[0], out[2])
aberration = emit / emit2 - 1
assert aberration > abs(small_growth)
assert sa > 1.5 * angle2     # lens action: total angle does not follow the law
x, a = restore_width(out[0], out[2], WIDTH)
print(f"Full beam at column exit, rms width: {sx*1e3:.3f} mm")
print(f"Full beam at column exit, total rms angle: {sa*1e3:.3f} mrad")
print(f"Full beam at column exit, correlation r: {cov/(sx*sa):.3f}")
print(f"Full beam, tracked angle at restored width: {moments(x, a)[1]*1e3:.3f} mrad")
print(f"Emittance excess over law, narrow beam: {100*small_growth:.4f} %")
print(f"Emittance excess over law, full beam: {100*aberration:.3f} %")

# Space charge without neutralising electrons over the tracked length
excess = []
for current in (0.5e-3, 2e-3):
    o = track(full, T1, T2, current=current)
    excess.append(moments(o[0], o[2])[3] / emit2 - 1)
    print(f"Emittance excess with aberration and {current*1e3:.1f} mA space charge:"
          f" {100*excess[-1]:.2f} %")
assert excess[1] > excess[0]
o = track(full, T1, T2, current=0.5e-3, steps=480)
assert abs(moments(o[0], o[2])[3] / emit2 - 1 - excess[0]) < 3e-3

# Energy spread of the source
SPREAD = 10.0
o = track(full, T1, T2, offset=SPREAD * g[4])
chromatic = moments(o[0], o[2])[3] / emit - 1
print(f"Source energy spread, rms: {SPREAD:.0f} eV")
print(f"Emittance change from energy spread: {100*chromatic:.1e} %")

# Charge exchange with residual gas (assumed rough cross-section)
PRESSURE, CROSS, GAS_T = 2e-6, 1e-15, 300.0     # Torr, cm2, K
density = PRESSURE * const.torr / (const.k * GAS_T)
lost = -math.expm1(-density * CROSS * 1e-4 * 2 * Z_END)
print(f"Gas: {PRESSURE:.0e} Torr, {GAS_T:.0f} K, cross-section {CROSS:.0e} cm2")
print(f"Ions changing charge over the tracked length: {100*lost:.2f} %")

# Relativistic momentum ratio
rest = MASS * const.c**2 / QE
rel = math.sqrt((T1**2 + 2 * T1 * rest) / (T2**2 + 2 * T2 * rest))
assert abs(rel / law - 1) < 1e-4
print(f"Relativistic change of the angle ratio: {100*(rel/law-1):.1e} %")

print("no test failed")
```

It prints:

```
Ion mass: 11.009 u
Energy before and after: 40 keV, 200 keV
Entrance rms width: 5.00 mm
Entrance rms angle: 5.00 mrad
Column length parameter w: 50 mm
Tracked length: 600 mm
Determinant in (x, theta), tracked: 0.44722
Determinant in (x, p_x), tracked: 1.00001
sqrt(T1/T2): 0.44721
Narrow test beam: 0.50 mm, 0.50 mrad
  to 80 keV: angle ratio tracked 0.70711, law 0.70711
  to 200 keV: angle ratio tracked 0.44722, law 0.44721
  to 400 keV: angle ratio tracked 0.31624, law 0.31623
Narrow beam at exit, angle spread in thin slice: 0.997 mrad
Narrow beam at exit, emittance/width: 0.983 mrad
Emittance before: 25.00 mm mrad
Emittance after, law: 11.18 mm mrad
Final rms angle at restored width, law: 2.236 mrad
Same angles in degrees, before and after: 0.286, 0.128 deg
Transverse energy T*angle^2, before and after: 1.000, 1.000 eV
Full beam at column exit, rms width: 1.125 mm
Full beam at column exit, total rms angle: 9.966 mrad
Full beam at column exit, correlation r: -0.074
Full beam, tracked angle at restored width: 2.237 mrad
Emittance excess over law, narrow beam: 0.0016 %
Emittance excess over law, full beam: 0.038 %
Emittance excess with aberration and 0.5 mA space charge: 1.25 %
Emittance excess with aberration and 2.0 mA space charge: 13.25 %
Source energy spread, rms: 10 eV
Emittance change from energy spread: 4.0e-06 %
Gas: 2e-06 Torr, 300 K, cross-section 1e-15 cm2
Ions changing charge over the tracked length: 0.39 %
Relativistic change of the angle ratio: -3.9e-04 %
no test failed
```
